# When to Subtract Constituent Strain in Cluster Expansions of Coherent Alloys: verification in Python

```python
# RESULT UNDER TEST: a cluster expansion of coherent formation energies gets the
# long-period superlattice limit right when the constituent strain energy
#   E_CS = sum_{k != 0} |S(k)|^2 e_CS(x, k direction) / (4 x (1-x))
# is subtracted before the fit and added back afterwards.
# Symbols: sigma = +1 (cation A), -1 (cation B); x = fraction of A; S(k) = structure
# factor; e_CS = energy of infinitely thick coherent layers; n = layers per slab.
# Reference energies: nonlinear Keating valence force field (VFF), zinc-blende
# crystal with common anion. Lengths in nm, energies in meV per cation.
import itertools
import math
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.linalg import null_space

MEV = 1e-18 / constants.e * 1e3          # (N/m) nm^2, or GPa nm^3, in meV
# rough values in the GaAs-InAs regime: lattice constant, stretching, bending
MAT_A = (0.565, 41.0, 9.0)
MAT_B = (0.606, 35.0, 5.5)
MATS = (MAT_A, MAT_B)
LEGS = np.array([[-1, -1, -1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / 4
LEG_CELLS = np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [0, 0, 1]])
RECIP = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])   # units 2 pi / a
GRID = np.array(list(itertools.product(range(-2, 3), repeat=3)))


def relax(r0, L, p, q, target, w):
    """Minimum of sum w (r_p.r_q - target)^2 with bond vectors r = r0 + L y."""
    nv = L.shape[2]
    Lp, Lq = L[p], L[q]
    y = np.zeros(nv)

    def residual(z):
        r = r0 + L @ z
        return r, np.sum(r[p] * r[q], axis=1) - target

    for _ in range(80):
        r, g = residual(y)
        J = np.einsum('tcv,tc->tv', Lp, r[q]) + np.einsum('tcv,tc->tv', Lq, r[p])
        grad = 2 * J.T @ (w * g)
        gauss = 2 * J.T @ (w[:, None] * J)
        M = Lp.reshape(-1, nv).T @ (np.repeat(w * g, 3)[:, None] * Lq.reshape(-1, nv))
        hess = gauss + 2 * (M + M.T)
        step = -np.linalg.solve(hess, grad)
        if grad @ step > 0:
            step = -np.linalg.solve(gauss, grad)
        energy, scale = w @ g**2, 1.0
        while (w @ residual(y + scale * step)[1]**2 > energy * (1 + 1e-9) + 1e-12
               and scale > 1e-4):
            scale /= 2
        y = y + scale * step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError('relaxation did not converge')
    np.linalg.cholesky(hess)             # a true minimum, not a saddle
    return w @ residual(y)[1]**2


def laminate(x, direction, mats=MATS, planar='free', a0=None):
    """Energy of infinitely thick coherent layers normal to direction."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    t1, t2 = null_space(n[None]).T
    basis = {'free': [np.outer(t1, t1), np.outer(t2, t2),
                      np.outer(t1, t2) + np.outer(t2, t1)],
             'isotropic': [np.eye(3) - np.outer(n, n)], 'clamped': []}[planar]
    if a0 is None:
        a0 = x * mats[0][0] + (1 - x) * mats[1][0]
    nb = len(basis)
    v = LEGS * a0
    L = np.zeros((8, 3, nb + 12))
    p, q, target, w = [], [], [], []
    for s, frac in enumerate((x, 1 - x)):
        a, alpha, beta = mats[s]
        d2 = 3 * a * a / 16
        for k, strain in enumerate(basis):
            L[4*s:4*s+4, :, k] = v @ strain
        for c in range(3):
            L[4*s:4*s+4, c, nb + 6*s + c] = v @ n
            L[4*s:4*s+4, c, nb + 6*s + 3 + c] = 1.0
        for j in range(4):
            for k in range(j, 4):
                p.append(4*s + j)
                q.append(4*s + k)
                target.append(d2 if j == k else -d2 / 3)
                # each angle occurs at the anion and at the cation
                w.append(frac * MEV * 3 / (8 * d2) * (alpha if j == k else 2 * beta))
    return relax(np.vstack([v, v]), L, np.array(p), np.array(q),
                 np.array(target), np.array(w))


@lru_cache(maxsize=None)
def e_cs(x, direction):
    return laminate(x, direction)


def shift(cell, v):
    """Site reached from every site by the lattice vector v (primitive units)."""
    H, mods = cell
    t = np.indices(mods).reshape(len(mods), -1)
    moved = (t + (H @ np.array(v))[:, None]) % np.array(mods)[:, None]
    return np.ravel_multi_index(tuple(moved), mods)


SYM = []
for i, j in ((0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)):
    T = np.zeros((3, 3))
    T[i, j] = T[j, i] = 1.0
    SYM.append(T)


def vff_energy(cell, sigma):
    """Fully relaxed supercell energy per cation."""
    n = len(sigma)
    sites = np.arange(n)
    kind = np.where(np.array(sigma) > 0, 0, 1)
    table = np.array(MATS)
    a0 = table[kind, 0].mean()
    L = np.zeros((4 * n, 3, 6 + 6 * n))
    r0 = np.repeat(LEGS * a0, n, axis=0)
    bond_kind = np.zeros(4 * n, int)
    for j in range(4):
        b, cation = j * n + sites, shift(cell, LEG_CELLS[j])
        bond_kind[b] = kind[cation]
        for k in range(6):
            L[b, :, k] = SYM[k] @ (LEGS[j] * a0)
        for c in range(3):
            L[b, c, 6 + 3 * cation + c] += 1.0
            L[b, c, 6 + 3 * n + 3 * sites + c] -= 1.0
    L = np.delete(L, [6, 7, 8], axis=2)  # one atom held: no free translation
    back = [shift(cell, -LEG_CELLS[j]) for j in range(4)]
    p, q = [np.arange(4 * n)], [np.arange(4 * n)]
    for j, k in itertools.combinations(range(4), 2):
        p += [j * n + sites, j * n + back[j]]
        q += [k * n + sites, k * n + back[k]]
    p, q = np.concatenate(p), np.concatenate(q)
    d = np.sqrt(3) / 4 * table[bond_kind, 0]
    alpha, beta = table[bond_kind, 1], table[bond_kind, 2]
    dd = d[p] * d[q]
    is_bond = p == q
    target = np.where(is_bond, dd, -dd / 3)
    w = MEV * 3 / (8 * dd) * np.where(is_bond, alpha[p], (beta[p] + beta[q]) / 2)
    return relax(r0, L, p, q, target, w) / n


def strain_term(cell, sigma):
    """Constituent strain energy of any configuration, k folded to shortest."""
    H, mods = cell
    sigma = np.array(sigma, float)
    x = round(float((1 + sigma.mean()) / 2), 9)
    power = np.abs(np.fft.fftn(sigma.reshape(mods)) / len(sigma))**2
    total = 0.0
    for m in np.ndindex(*mods):
        if not any(m) or power[m] < 1e-12:
            continue
        f = (np.array(m) / np.array(mods)) @ H
        K = (f - np.round(f) + GRID) @ RECIP
        size = np.sum(K**2, axis=1)
        values = []
        for vec in K[size < size.min() + 1e-9]:
            ints = sorted(abs(int(round(c * mods[0]))) for c in vec)
            g = math.gcd(*ints)
            values.append(e_cs(x, tuple(c // g for c in ints)))
        total += power[m] * np.mean(values)
    return total / (4 * x * (1 - x))


# clusters: (list of other-site vectors, number per site, odd?, squared length / 2)
VECS = [np.array(v) for v in itertools.product(range(-3, 4), repeat=3)
        if sum(v) % 2 == 0]


def prim(v):
    return tuple(int(c) for c in (RECIP @ v) // 2)


CLUSTERS = []
for r2 in (2, 4, 6, 8, 10, 12):
    shell = [(prim(v),) for v in VECS if v @ v == r2]
    CLUSTERS.append((shell, len(shell) / 2, False, r2 / 2))
NN = [v for v in VECS if v @ v == 2]
for r2, share in ((2, 3), (4, 1)):
    tri = [(prim(u), prim(v)) for u, v in itertools.combinations(NN, 2)
           if (u - v) @ (u - v) == r2]
    CLUSTERS.append((tri, len(tri) / share, True, r2 / 2))
tetra = [tuple(prim(v) for v in c) for c in itertools.combinations(NN, 3)
         if all((u - v) @ (u - v) == 2 for u, v in itertools.combinations(c, 2))]
CLUSTERS.append((tetra, len(tetra) / 4, False, 1.0))
PENALTY = np.array([c[3]**2 for c in CLUSTERS])


def features(cell, configs):
    """D_f (Pi_f - linear interpolation between the pure crystals)."""
    S = np.atleast_2d(np.array(configs, float))
    moved = {}
    out = []
    for members, count, odd, _ in CLUSTERS:
        acc = np.zeros(len(S))
        for vectors in members:
            prod = S.copy()
            for v in vectors:
                if v not in moved:
                    moved[v] = S[:, shift(cell, v)]
                prod *= moved[v]
            acc += prod.mean(axis=1)
        out.append(count * (acc / len(members) - (S.mean(axis=1) if odd else 1.0)))
    return np.array(out).T


def fit(Phi, y, grid=np.logspace(-5, 1, 13)):
    """Ridge fit; the penalty strength minimizes the leave-one-out error."""
    X = Phi / np.sqrt(PENALTY)
    best = None
    for t in grid:
        G = np.linalg.solve(X.T @ X + t * np.eye(X.shape[1]), X.T)
        hat = X @ G
        loo = (y - hat @ y) / (1 - np.diag(hat))
        score = np.sqrt(np.mean(loo**2))
        if best is None or score < best['cv']:
            best = dict(cv=score, t=t, J=G @ y / np.sqrt(PENALTY), loo=loo,
                        rms=np.sqrt(np.mean((y - hat @ y)**2)))
    return best


# ---------- fitting structures: all with 2 to 5 cations per cell ----------
cells = []
for N in range(2, 6):
    for h in itertools.product(range(N), repeat=3):
        if math.gcd(*h, N) != 1:
            continue
        if h == min(tuple(u * c % N for c in h) for u in range(1, N)
                    if math.gcd(u, N) == 1):
            cells.append((np.array([h]), (N,)))
    if N == 4:
        halves = [h for h in itertools.product(range(2), repeat=3) if any(h)]
        cells += [(np.array(pair), (2, 2)) for pair in itertools.combinations(halves, 2)]
training = {}
for cell in cells:
    N = int(np.prod(cell[1]))
    configs = [c for c in itertools.product((1, -1), repeat=N) if abs(sum(c)) < N]
    for c, phi in zip(configs, features(cell, configs)):
        training.setdefault(tuple(np.round(phi, 6) + 0.0)
                            + (round(sum(c) / N, 6),), (cell, c, phi))
training = list(training.values())
Phi = np.array([s[2] for s in training])
E_train = np.array([vff_energy(s[0], s[1]) for s in training])
CS_train = np.array([strain_term(s[0], s[1]) for s in training])
mixed = fit(Phi, E_train - CS_train)
plain = fit(Phi, E_train)

# explicit refits against the leave-one-out shortcut
Xs = Phi / np.sqrt(PENALTY)
y_ms = E_train - CS_train
for i in range(0, len(y_ms), 7):
    keep = np.arange(len(y_ms)) != i
    A = np.vstack([Xs[keep], np.sqrt(mixed['t']) * np.eye(Xs.shape[1])])
    b = np.concatenate([y_ms[keep], np.zeros(Xs.shape[1])])
    coef = np.linalg.lstsq(A, b, rcond=None)[0]
    assert abs(y_ms[i] - Xs[i] @ coef - mixed['loo'][i]) < 1e-6

# ---------- superlattices ----------
LAYER = {(0, 0, 1): (1, 1, 0), (0, 1, 1): (1, 1, 2),
         (1, 1, 1): (1, 1, 1), (0, 1, 2): (1, 3, 2)}
NAME = {(0, 0, 1): '[001]', (0, 1, 1): '[110]', (1, 1, 1): '[111]', (0, 1, 2): '[201]'}


def superlattice(direction, na, nb):
    return (np.array([LAYER[direction]]), (na + nb,)), [1] * na + [-1] * nb


rows = {}
for direction in LAYER:
    for na, nb in ((4, 4), (8, 8), (16, 16), (4, 12)):
        cell, sigma = superlattice(direction, na, nb)
        phi = features(cell, sigma)[0]
        cs = strain_term(cell, sigma)
        rows[direction, na, nb] = (vff_energy(cell, sigma), cs,
                                   cs + phi @ mixed['J'], phi @ plain['J'], phi)

# folding and sum rule: strain term independent of period for [001] and [111]
for direction in ((0, 0, 1), (1, 1, 1)):
    assert abs(strain_term(*superlattice(direction, 3, 3)) - e_cs(0.5, direction)) < 1e-7
# one-layer [110] superlattice is the one-layer [001] superlattice
assert abs(strain_term(*superlattice((0, 1, 1), 1, 1)) - e_cs(0.5, (0, 0, 1))) < 1e-7
# the same crystal in a doubled cell
cell4, s4 = superlattice((0, 1, 2), 2, 2)
cell8 = (cell4[0], (8,))
assert abs(vff_energy(cell4, s4) - vff_energy(cell8, s4 + s4)) < 1e-6
assert abs(strain_term(cell4, s4) - strain_term(cell8, s4 + s4)) < 1e-7
assert np.allclose(features(cell4, s4), features(cell8, s4 + s4))


# ---------- linear elasticity for small misfit ----------
def elastic(mat):
    a, alpha, beta = mat
    d = np.sqrt(3) / 4 * a
    bulk = np.sqrt(3) * (3 * alpha + beta) / (12 * d)
    diff = np.sqrt(3) * beta / d
    return bulk + 2 * diff / 3, bulk - diff / 3, np.sqrt(3) / d * alpha * beta / (alpha + beta)


def linear_cs(x, direction, mats):
    n = np.array(direction, float) / np.linalg.norm(direction)
    t1, t2 = null_space(n[None]).T
    r = np.sqrt(2)
    Q = np.array([[T[0, 0], T[1, 1], T[2, 2], r*T[1, 2], r*T[0, 2], r*T[0, 1]] for T in
                  (np.outer(t1, t1), np.outer(t2, t2),
                   (np.outer(t1, t2) + np.outer(t2, t1)) / r)]).T
    compliance = np.zeros((6, 6))
    for frac, mat in zip((x, 1 - x), mats):
        c11, c12, c44 = elastic(mat)
        C = np.diag([c11 - c12] * 3 + [2 * c44] * 3)
        C[:3, :3] += c12
        compliance += np.linalg.inv(C) / frac
    a = (mats[0][0] + mats[1][0]) / 2
    m = (mats[1][0] - mats[0][0]) / a * np.array([1.0, 1.0, 0.0])
    return MEV * a**3 / 8 * m @ np.linalg.solve(Q.T @ compliance @ Q, m)


tiny = (MAT_A, (MAT_A[0] * 1.0007,) + MAT_B[1:])
worst_linear = max(abs(laminate(x, d, tiny) / linear_cs(x, d, tiny) - 1)
                   for d in LAYER for x in (0.25, 0.5))
assert worst_linear < 5e-3               # remaining part is of the order of the misfit

iso = {d: laminate(0.5, d, planar='isotropic') for d in LAYER}
extrapolated = {}
for d in LAYER:
    limit = e_cs(0.5, d)
    assert iso[d] > limit - 1e-7
    extrapolated[d] = 2 * rows[d, 16, 16][0] - rows[d, 8, 8][0]
    assert abs(extrapolated[d] - limit) < 0.5      # terms beyond 1/n remain
    # plain expansion: exactly 1/n once slabs exceed the cluster range
    assert abs(16 * rows[d, 16, 16][3] - 8 * rows[d, 8, 8][3]) < 1e-6
    assert abs(rows[d, 16, 16][2] - rows[d, 16, 16][0]) < 0.1 * limit
for d in ((0, 0, 1), (1, 1, 1)):
    assert abs(iso[d] - e_cs(0.5, d)) < 1e-6
assert e_cs(0.5, (0, 0, 1)) < e_cs(0.5, (1, 1, 1))

data = np.array([r[:4] for r in rows.values()])
err_ms, err_plain = data[:, 2] - data[:, 0], data[:, 3] - data[:, 0]
rms_ms, rms_plain = np.sqrt(np.mean(err_ms**2)), np.sqrt(np.mean(err_plain**2))
assert rms_ms < rms_plain / 3

# an added nearest-pair energy, itself a basis function, must survive the penalized fit
chem = 2.0
test_phi = np.array([r[4] for r in rows.values()])
refit = fit(Phi, y_ms + chem * Phi[:, 0], grid=[mixed['t']])
added = chem * test_phi[:, 0]
chem_error = np.max(np.abs(test_phi @ (refit['J'] - mixed['J']) - added))
assert chem_error < 0.25 * np.max(np.abs(added))

# ---------- size of neglected effects ----------
a_mean = (MAT_A[0] + MAT_B[0]) / 2
misfit = (MAT_B[0] - MAT_A[0]) / a_mean
cA, cB = elastic(MAT_A), elastic(MAT_B)
poisson = np.mean([c[1] / (c[0] + c[1]) for c in (cA, cB)])
burgers = a_mean / np.sqrt(2)
h_crit = 10.0
for _ in range(500):   # buried layer, 60-degree dislocations, layer strain misfit/2
    h_crit = (burgers * (1 - poisson / 4) / (4 * np.pi * (misfit / 2) * (1 + poisson) * 0.5)
              * (np.log(h_crit / burgers) + 1))
clamped = laminate(0.5, (0, 0, 1), planar='clamped', a0=MAT_A[0])
stiffer = tuple((m[0], m[1], 1.1 * m[2]) for m in MATS)
bend_change = laminate(0.5, (0, 0, 1), stiffer) / e_cs(0.5, (0, 0, 1)) - 1
T_growth, d_expansion = 750.0, 1e-6      # rough growth temperature, expansion difference
entropy = constants.k * T_growth * np.log(2) / constants.e * 1e3
thermal = d_expansion * (T_growth - 300)

for label, m, c in (('A', MAT_A, cA), ('B', MAT_B, cB)):
    print(f'{label}: a={m[0]} nm, stretch={m[1]} N/m, bend={m[2]} N/m; '
          f'C11,C12,C44 = {c[0]:.1f},{c[1]:.1f},{c[2]:.1f} GPa')
print(f'misfit = {100*misfit:.2f} %')
print('all energies below: meV per cation')
print('x=1/2: dir, e_CS, isotropic minus full, linear, extrapolated VFF, 16(e_CS-E16)')
for d in LAYER:
    lim = e_cs(0.5, d)
    print(f'{NAME[d]} {lim:.3f} {iso[d]-lim:.5f} {linear_cs(0.5, d, MATS):.3f} '
          f'{extrapolated[d]:.3f} {16*(lim-rows[d,16,16][0]):.2f}')
print(f'largest relative deviation from linear formula at 0.07 % misfit: {worst_linear:.1e}')
S4 = np.abs(np.fft.fft([1, 1, -1, -1]) / 4)**2
print('|S|^2 of 2+2 superlattice, harmonics 0..3:', np.round(S4, 4))
print(f'fitting structures: {len(training)}, clusters: {len(CLUSTERS)}')
print(f'VFF energy range in the fit: {E_train.min():.2f} to {E_train.max():.2f}')
for label, f in (('mixed-space', mixed), ('plain', plain)):
    print(f'{label}: t={f["t"]:.1e}, fit rms={f["rms"]:.3f}, leave-one-out rms={f["cv"]:.3f}')
    print('  J pairs 1-6:', np.round(f['J'][:6], 3), 'J triplets, tetrahedron:',
          np.round(f['J'][6:], 3))
print('dir, nA+nB, VFF, strain term, mixed-space prediction, plain prediction')
for (d, na, nb), r in rows.items():
    print(f'{NAME[d]} {na}+{nb}: {r[0]:.2f} {r[1]:.2f} {r[2]:.2f} {r[3]:.2f}')
print(f'rms error on superlattices: mixed-space {rms_ms:.3f}, plain {rms_plain:.3f}')
print(f'largest error: mixed-space {np.abs(err_ms).max():.3f}, '
      f'plain {np.abs(err_plain).max():.3f}')
print(f'added nearest-pair chemical J = {chem}: largest added energy '
      f'{np.abs(added).max():.3f}, largest prediction error from it {chem_error:.3f}')
print(f'[001] x=1/2 clamped to substrate A: {clamped:.2f} (free-standing '
      f'{e_cs(0.5,(0,0,1)):.2f})')
print(f'critical layer thickness (rough isotropic estimate) = {h_crit:.2f} nm; [001] slab of 8, 16 layers = '
      f'{4*a_mean:.2f}, {8*a_mean:.2f} nm')
print(f'mixing entropy kT ln2 at {T_growth:.0f} K = {entropy:.1f}')
print(f'thermal misfit (rough expansion difference {d_expansion:.0e} /K) = {thermal:.1e}, '
      f'energy change about {200*thermal/misfit:.1f} %')
print(f'bending constants +10 %: e_CS[001] changes by {100*bend_change:.1f} %')
print('all assertions hold')
```

Running it gives:

```
A: a=0.565 nm, stretch=41.0 N/m, bend=9.0 N/m; C11,C12,C44 = 120.4,56.6,52.2 GPa
B: a=0.606 nm, stretch=35.0 N/m, bend=5.5 N/m; C11,C12,C44 = 85.0,48.7,31.4 GPa
misfit = 7.00 %
all energies below: meV per cation
x=1/2: dir, e_CS, isotropic minus full, linear, extrapolated VFF, 16(e_CS-E16)
[001] 36.411 0.00000 36.700 36.411 2.72
[110] 47.191 0.00000 48.043 47.218 27.97
[111] 50.266 0.00000 51.151 50.266 -0.68
[201] 42.392 0.00001 42.931 42.403 36.45
largest relative deviation from linear formula at 0.07 % misfit: 2.0e-04
|S|^2 of 2+2 superlattice, harmonics 0..3: [0.  0.5 0.  0.5]
fitting structures: 55, clusters: 9
VFF energy range in the fit: 13.83 to 51.21
mixed-space: t=3.2e-01, fit rms=0.984, leave-one-out rms=1.202
  J pairs 1-6: [ 2.862  0.514 -1.065  1.777 -0.278 -0.736] J triplets, tetrahedron: [-0.9   -0.135  0.144]
plain: t=1.0e+00, fit rms=3.128, leave-one-out rms=3.579
  J pairs 1-6: [ 2.392 -2.96  -1.865  0.915 -1.494 -0.881] J triplets, tetrahedron: [-0.611  0.381 -0.066]
dir, nA+nB, VFF, strain term, mixed-space prediction, plain prediction
[001] 4+4: 35.73 36.41 36.75 24.91
[001] 8+8: 36.07 36.41 36.58 12.46
[001] 16+16: 36.24 36.41 36.50 6.23
[001] 4+12: 31.01 31.39 31.56 12.46
[110] 4+4: 39.92 46.47 43.39 36.47
[110] 8+8: 43.67 46.87 45.33 18.24
[110] 16+16: 45.44 47.03 46.26 9.12
[110] 4+12: 35.79 40.27 38.73 18.24
[111] 4+4: 50.44 50.27 50.82 25.45
[111] 8+8: 50.35 50.27 50.55 12.73
[111] 16+16: 50.31 50.27 50.41 6.36
[111] 4+12: 43.27 43.27 43.55 12.73
[201] 4+4: 32.73 42.78 33.62 37.29
[201] 8+8: 37.82 42.47 39.89 28.08
[201] 16+16: 40.11 42.42 41.13 14.04
[201] 4+12: 29.87 36.66 33.08 23.36
rms error on superlattices: mixed-space 1.629, plain 24.935
largest error: mixed-space 3.472, plain 43.946
added nearest-pair chemical J = 2.0: largest added energy 10.000, largest prediction error from it 0.015
[001] x=1/2 clamped to substrate A: 57.79 (free-standing 36.41)
critical layer thickness (rough isotropic estimate) = 4.28 nm; [001] slab of 8, 16 layers = 2.34, 4.68 nm
mixing entropy kT ln2 at 750 K = 44.8
thermal misfit (rough expansion difference 1e-06 /K) = 4.5e-04, energy change about 1.3 %
bending constants +10 %: e_CS[001] changes by 6.9 %
all assertions hold
```
